**M1 decay of p² ¹D₂ to ³P₂ and ³P₁ through spin-orbit mixing**

The program tests the M1 line strengths 7.5 a²b² (to ³P₂) and 2.5 b² (to ³P₁), in units of μ_B², where b² is the triplet fraction of the upper level and a² = 1 − b². It builds the 15 antisymmetric states of two p electrons from one-electron matrices and diagonalizes the Coulomb repulsion (Slater integral F2) with the spin-orbit coupling (parameter zeta). It asserts the term energies, the mixing formula, and the M1 and E2 strengths at four coupling strengths, and that the M1 strengths vanish without spin-orbit coupling. The rate formulas are compared with a golden-rule sum over photon directions and polarizations, which also confirms that M1 and E2 rates add. For O III, with F2 and zeta fitted to the nominal wavelengths 5007 and 4959 Å, the output shows a strength ratio of 2.9999 and an energy-intensity ratio of 2.89. E2 emission, evaluated with a Hartree-Fock 2p orbital, changes the intensity ratio by about 0.1%. The printed M1 rates are rough: the model takes the singlet-triplet mixing from the same zeta as the ³P₂–³P₁ splitting and leaves out spin-other-orbit and spin-spin coupling. With these included within p², the rates are about 0.021 and 0.007 s⁻¹, so the printed ones are about a quarter too low, while the M1 intensity ratio stays at 2.89. Relativistic corrections to the M1 operator are not calculated; the program prints only a rough scale for them, about 3% of |b|. The one-body correction changes the amplitudes to ³P₂ and ³P₁ by about +0.4% and −1.1%, which raises the intensity ratio by about 3%, to 2.98.

## Program and output

```python
"""
M1 decay of the p^2 level 1D2 to 3P2 and 3P1, induced by spin-orbit coupling.
Result under test: with a triplet fraction b^2 in the upper level (a^2 = 1-b^2),
the M1 line strengths are 7.5 a^2 b^2 (to 3P2) and 2.5 b^2 (to 3P1), in mu_B^2.
Symbols: F2 = Slater integral, zeta = spin-orbit parameter (both in Ry),
E = photon energy in Ry, r2 = <r^2> of the 2p orbital in a0^2.
All operators are built in the 15 antisymmetric states of two p electrons.
"""
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf

# Directions on the unit sphere, with weights that sum to one
x, wx = np.polynomial.legendre.leggauss(8)
phi = 2*np.pi*np.arange(16)/16
ct, ph = [v.ravel() for v in np.meshgrid(x, phi, indexing="ij")]
st = np.sqrt(1-ct**2)
n = np.stack([st*np.cos(ph), st*np.sin(ph), ct], axis=1)
w = np.repeat(wx, 16)/32

# One-electron matrices in the basis (px, py, pz) x (up, down)
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
l1 = [np.kron(-1j*eps[k], np.eye(2)) for k in range(3)]
s1 = [np.kron(np.eye(3), pauli[k]/2) for k in range(3)]
nn = 3*np.einsum("g,gi,gj,ga,gb->ijab", w, n, n, n, n)
nn1 = [[np.kron(nn[i, j], np.eye(2)) for j in range(3)] for i in range(3)]

# Antisymmetric two-electron states
pairs = [(p, q) for p in range(6) for q in range(p+1, 6)]
anti = np.zeros((36, 15))
for col, (p, q) in enumerate(pairs):
    anti[6*p+q, col], anti[6*q+p, col] = 1/np.sqrt(2), -1/np.sqrt(2)


def one_body(o):
    return anti.T @ (np.kron(o, np.eye(6)) + np.kron(np.eye(6), o)) @ anti


L = np.array([one_body(o) for o in l1])
S = np.array([one_body(o) for o in s1])
J = L + S
S_squared = sum(o @ o for o in S)
J_squared = sum(o @ o for o in J)
spin_orbit = one_body(sum(l1[k] @ s1[k] for k in range(3)))
# Legendre polynomial P2 of the angle between the two electrons
P2_op = 1.5*sum(np.kron(nn1[i][j], nn1[i][j])
                for i in range(3) for j in range(3)) - 0.5*np.eye(36)
P2_op = anti.T @ P2_op @ anti
# Traceless quadrupole tensor, angular part
quad = np.array([[one_body(nn1[i][j] - (i == j)*np.eye(6)/3)
                  for j in range(3)] for i in range(3)])
j2val, j2vec = np.linalg.eigh(J_squared)


def levels(F2, zeta):
    """Energies and state vectors for each J."""
    H = F2*P2_op + zeta*spin_orbit
    out = {}
    for jj in (0, 1, 2):
        V = j2vec[:, np.abs(j2val - jj*(jj+1)) < 1e-8]
        e, U = np.linalg.eigh(V.conj().T @ H @ V)
        out[jj] = (e, V @ U)
    return out


def split(lev):
    """Upper 1D2 level, then lower levels 3P2, 3P1, 3P0."""
    return (lev[2][1][:, 5:], lev[2][1][:, :5], lev[1][1], lev[0][1][:, :1])


def strength(ops, low, up):
    return sum(np.sum(np.abs(low.conj().T @ o @ up)**2) for o in ops)


def triplet_fraction(up):
    return np.trace(up.conj().T @ S_squared @ up).real/(2*up.shape[1])


def b2_formula(F2, zeta):
    gap = 6*F2/25 - zeta/2
    return (1 - gap/np.sqrt(gap**2 + 2*zeta**2))/2


# Term energies and absence of M1 decay without spin-orbit coupling
lev = levels(1.0, 0.0)
assert np.allclose(lev[2][0], [-0.2]*5 + [0.04]*5)
assert np.allclose(lev[1][0], -0.2) and np.allclose(lev[0][0], [-0.2, 0.4])
up, p2, p1, p0 = split(lev)
assert strength(L+2*S, p2, up) < 1e-20 and strength(L+2*S, p1, up) < 1e-20

# Mixing and strengths, from weak to strong coupling
quad_ops = quad.reshape(9, 15, 15)
for zeta_test in (0.01, 0.1, 0.3, 1.0):
    up, p2, p1, p0 = split(levels(1.0, zeta_test))
    b2 = triplet_fraction(up)
    assert np.isclose(b2, b2_formula(1.0, zeta_test), rtol=1e-8)
    for g_s in (2.0, 2.3):
        m2 = strength(L+g_s*S, p2, up)
        m1 = strength(L+g_s*S, p1, up)
        assert np.isclose(m2, 7.5*(1-b2)*b2*(g_s-1)**2, rtol=1e-8)
        assert np.isclose(m1, 2.5*b2*(g_s-1)**2, rtol=1e-8)
    assert strength(J, p2, up) < 1e-20 and strength(J, p1, up) < 1e-20
    assert strength(L+2*S, p0, up) < 1e-20
    assert np.isclose(1.5*strength(quad_ops, p2, up), 6.3*(1-b2)*b2, rtol=1e-8)
    assert np.isclose(1.5*strength(quad_ops, p1, up), 0.9*b2, rtol=1e-8)

# Hartree-Fock 2p orbital of the ion O2+ (triplet)
orbital = {}
for basis in ("cc-pvtz", "cc-pvqz"):
    mol = gto.M(atom="O 0 0 0", charge=2, spin=2, basis=basis, verbose=0)
    mf = scf.ROHF(mol)
    mf.kernel()
    assert mf.converged
    C = mf.mo_coeff[:, mf.mo_occ == 1]
    r2_val = np.trace(C.T @ mol.intor("int1e_r2") @ C)/2
    kin_ry = 2*np.trace(C.T @ mol.intor("int1e_kin") @ C)/2
    orbital[basis] = (r2_val, kin_ry)
assert np.allclose(orbital["cc-pvtz"], orbital["cc-pvqz"], rtol=0.03)
r2, kinetic = orbital["cc-pvqz"]

alpha = sc.fine_structure
rydberg = sc.physical_constants["Rydberg constant"][0]
ry_joule = sc.h*sc.c*rydberg
rate_unit = ry_joule/sc.hbar


def model(lam2, lam1):
    """Fit F2 and zeta to two wavelengths in angstrom; return all results."""
    E2, E1 = 1e10/(lam2*rydberg), 1e10/(lam1*rydberg)
    X = 2*E1 - E2
    zeta = (2*X - np.sqrt(6*E2**2 - 2*X**2))/6
    F2 = 25*(X - 1.5*zeta)/6
    b2 = b2_formula(F2, zeta)
    S2, S1 = 7.5*(1-b2)*b2, 2.5*b2
    A2 = alpha**5*E2**3*S2/60*rate_unit
    A1 = alpha**5*E1**3*S1/60*rate_unit
    Q2 = alpha**5*E2**5*6.3*(1-b2)*b2*r2**2/1200*rate_unit
    Q1 = alpha**5*E1**5*0.9*b2*r2**2/1200*rate_unit
    return dict(E2=E2, E1=E1, zeta=zeta, F2=F2, b2=b2, S2=S2, S1=S1,
                A2=A2, A1=A1, Q2=Q2, Q1=Q1, I=A2*E2/(A1*E1))


lam2, lam1 = 5007.0, 4959.0
m = model(lam2, lam1)
lev = levels(m["F2"], m["zeta"])
up, p2, p1, p0 = split(lev)
e_up = lev[2][0][5:].mean()
assert np.isclose(e_up - lev[2][0][:5].mean(), m["E2"], rtol=1e-9)
assert np.isclose(e_up - lev[1][0].mean(), m["E1"], rtol=1e-9)
b_weak = m["zeta"]/(np.sqrt(2)*6*m["F2"]/25)
assert abs(b_weak/np.sqrt(m["b2"]) - 1) < 0.03


def emission_rate(low, E, use_m1, use_e2):
    """SI golden rule: one upper substate, all photon directions."""
    omega = E*ry_joule/sc.hbar
    start = up[:, 0]
    mu_B = sc.e*sc.hbar/(2*sc.m_e)
    a0 = sc.physical_constants["Bohr radius"][0]
    mag = np.array([low.conj().T @ o @ start for o in L+2*S])*mu_B/sc.c
    qua = np.einsum("af,ijab,b->ijf", low.conj(), quad, start)
    qua = qua*sc.e*r2*a0**2*omega/(2*sc.c)
    total = 0.0
    for weight, k in zip(w, n):
        e1 = np.cross(k, [0, 0, 1])
        e1 = e1/np.linalg.norm(e1)
        for pol in (e1, np.cross(k, e1)):
            amp = use_m1*np.einsum("i,if->f", np.cross(k, pol), mag)
            amp = amp + 1j*use_e2*np.einsum("i,j,ijf->f", pol, k, qua)
            total += weight*np.sum(np.abs(amp)**2)
    return 4*np.pi*total*omega**3/(8*np.pi**2*sc.epsilon_0*sc.hbar*sc.c**3)


for low, E, A, Q in ((p2, m["E2"], m["A2"], m["Q2"]),
                     (p1, m["E1"], m["A1"], m["Q1"])):
    only_m1 = emission_rate(low, E, 1, 0)
    only_e2 = emission_rate(low, E, 0, 1)
    both = emission_rate(low, E, 1, 1)
    # constants are tabulated to about ten digits
    assert np.isclose(only_m1, A, rtol=1e-6)
    assert np.isclose(only_e2, Q, rtol=1e-6)
    assert np.isclose(both, only_m1 + only_e2, rtol=1e-9)

narrow, wide = model(5006.5, 4959.5), model(5007.5, 4958.5)
b = np.sqrt(m["b2"])
I_total = (m["A2"]+m["Q2"])*m["E2"]/((m["A1"]+m["Q1"])*m["E1"])
print("O III, p^2 model fitted to two nominal wavelengths")
print(f"wavelength to 3P2 (input)          {lam2:.0f} angstrom")
print(f"wavelength to 3P1 (input)          {lam1:.0f} angstrom")
print(f"photon energy to 3P2               {m['E2']:.6f} Ry")
print(f"photon energy to 3P1               {m['E1']:.6f} Ry")
print(f"spin-orbit parameter zeta          {m['zeta']:.6f} Ry")
print(f"Slater integral F2                 {m['F2']:.5f} Ry")
print(f"Coulomb gap 6 F2/25                {6*m['F2']/25:.6f} Ry")
print(f"mixing amplitude |b|               {b:.6f}")
print(f"weak-coupling estimate of |b|      {b_weak:.6f}")
print(f"triplet fraction b^2               {m['b2']:.4e}")
print(f"M1 strength to 3P2                 {m['S2']:.4e} mu_B^2")
print(f"M1 strength to 3P1                 {m['S1']:.4e} mu_B^2")
print(f"M1 strength ratio                  {m['S2']/m['S1']:.5f}")
print(f"M1 rate to 3P2                     {m['A2']:.5f} 1/s")
print(f"M1 rate to 3P1                     {m['A1']:.5f} 1/s")
print(f"sum of the two M1 rates            {m['A2']+m['A1']:.5f} 1/s")
print(f"inverse of that sum                {1/(m['A2']+m['A1']):.1f} s")
print(f"photon-rate ratio, M1              {m['A2']/m['A1']:.4f}")
print(f"energy-intensity ratio, M1         {m['I']:.4f}")
print("Effect of rounding the wavelengths by 0.5 angstrom each")
print(f"M1 rate to 3P2, lower and upper    {narrow['A2']:.5f} {wide['A2']:.5f} 1/s")
print(f"intensity ratio, lower and upper   {wide['I']:.4f} {narrow['I']:.4f}")
print("Hartree-Fock 2p orbital of O2+, ROHF/cc-pVQZ")
print(f"<r^2>                              {r2:.4f} a0^2")
print(f"kinetic energy                     {kinetic:.3f} Ry")
print(f"E2 rate to 3P2                     {m['Q2']:.3e} 1/s")
print(f"E2 rate to 3P1                     {m['Q1']:.3e} 1/s")
print(f"E2/M1 rate ratio to 3P2            {m['Q2']/m['A2']:.3e}")
print(f"E2/M1 rate ratio to 3P1            {m['Q1']/m['A1']:.3e}")
print(f"energy-intensity ratio, M1 + E2    {I_total:.4f}")
print(f"2p kinetic energy / (m c^2)        {kinetic*alpha**2/2:.2e}")
print(f"the same divided by |b|            {kinetic*alpha**2/2/b:.3f}")
print("all tests passed")
```

Output:

```
O III, p^2 model fitted to two nominal wavelengths
wavelength to 3P2 (input)          5007 angstrom
wavelength to 3P1 (input)          4959 angstrom
photon energy to 3P2               0.181999 Ry
photon energy to 3P1               0.183760 Ry
spin-orbit parameter zeta          0.001770 Ry
Slater integral F2                 0.76194 Ry
Coulomb gap 6 F2/25                0.182867 Ry
mixing amplitude |b|               0.006878
weak-coupling estimate of |b|      0.006845
triplet fraction b^2               4.7306e-05
M1 strength to 3P2                 3.5478e-04 mu_B^2
M1 strength to 3P1                 1.1827e-04 mu_B^2
M1 strength ratio                  2.99986
M1 rate to 3P2                     0.01525 1/s
M1 rate to 3P1                     0.00523 1/s
sum of the two M1 rates            0.02048 1/s
inverse of that sum                48.8 s
photon-rate ratio, M1              2.9144
energy-intensity ratio, M1         2.8865
Effect of rounding the wavelengths by 0.5 angstrom each
M1 rate to 3P2, lower and upper    0.01462 0.01589 1/s
intensity ratio, lower and upper   2.8841 2.8888
Hartree-Fock 2p orbital of O2+, ROHF/cc-pVQZ
<r^2>                              1.2010 a0^2
kinetic energy                     7.006 Ry
E2 rate to 3P2                     3.060e-05 1/s
E2 rate to 3P1                     4.587e-06 1/s
E2/M1 rate ratio to 3P2            2.007e-03
E2/M1 rate ratio to 3P1            8.768e-04
energy-intensity ratio, M1 + E2    2.8897
2p kinetic energy / (m c^2)        1.87e-04
the same divided by |b|            0.027
all tests passed
```
